# The Hartree-Fock-Bogoliubov equations and the conditions under which they hold: a program that tests the result

```python
# Hartree-Fock-Bogoliubov (HFB) equations, tested against explicit Fock-space algebra.
# H = sum h_ij c+_i c_j + 1/4 sum v_ijkl c+_i c+_j c_l c_k (v antisymmetrized), psi = (c; c+).
# rho_ij = <c+_j c_i>, kappa_ij = <c_j c_i>, R_ab = <psi+_b psi_a> = [[rho,kappa],[-kappa*,1-rho*]].
# beta+ = U^T c+ + V^T c, W = [[U,V*],[V,U*]], X = (U;V).
# Claim: quasiparticle vacua <-> idempotent R; E = Tr h rho + Tr Gamma rho/2 - Tr Delta kappa*/2;
# d<H - mu N> = Tr(HB dR)/2 with HB = [[F-mu,Delta],[-Delta*,-(F-mu)*]], F = h + Gamma,
# Gamma_ik = sum v_ijkl rho_lj, Delta_ij = sum v_ijkl kappa_kl / 2; stationarity <=> [HB,R] = 0;
# HB has eigenvalues +-E_k; E_k is the cost in <H - mu N> of the state beta+_k |vacuum>.
# Example: attractive Hubbard open chain, energies in units of the hopping t.
import numpy as np
import scipy.sparse as sps
from scipy.linalg import expm
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(7)
dag = lambda A: A.conj().T
fmt = lambda a: " ".join(f"{x:.5f}" for x in np.real(a))
crand = lambda *s: rng.normal(size=s) + 1j * rng.normal(size=s)

def nambu_ops(M):
    a, Zs, I2, c = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2), []
    for p in range(M):
        op = np.eye(1)
        for q in range(M):
            op = np.kron(op, Zs if q < p else (a if q == p else I2))
        c.append(op)
    return np.array(c + [x.T for x in c])

def fock_R(ops, state):  # state: vector, or square root of a density operator
    w = (ops @ state).reshape(len(ops), -1)
    return w @ dag(w)

def fields(h, v, R):
    M = len(h)
    return (h + np.einsum('ijkl,lj->ik', v, R[:M, :M]),
            0.5 * np.einsum('ijkl,kl->ij', v, R[:M, M:]))

def bdg(F, D, mu):
    f = F - mu * np.eye(len(F))
    return np.block([[f, D], [-D.conj(), -f.conj()]])

def energy_parts(h, v, R):
    M = len(h); F, D = fields(h, v, R); rho, kap = R[:M, :M], R[:M, M:]
    return np.real([np.trace(h @ rho), 0.5 * np.trace((F - h) @ rho),
                    -0.5 * np.trace(D @ kap.conj())])

def full_W(X):
    M = X.shape[1]
    return np.hstack([X, np.vstack([X[M:].conj(), X[:M].conj()])])

def vacuum(ops, X):
    beta = np.tensordot(dag(X), ops, 1)
    w, vec = np.linalg.eigh(sum(dag(b) @ b for b in beta))
    assert abs(w[0]) < 1e-10 and abs(w[1] - 1) < 1e-10  # unique vacuum
    return beta, vec[:, 0]

def fock_blocks(beta, phi, Hp):  # Omega, H20 and H11 from Fock-space matrix elements
    Hphi = Hp @ phi; om = np.vdot(phi, Hphi).real
    one = np.array([dag(b) @ phi for b in beta])
    H20 = np.array([[np.vdot(dag(bk) @ ol, Hphi) for ol in one] for bk in beta])
    return om, H20, one.conj() @ Hp @ one.T - om * np.eye(len(beta))

def random_bdg(M):
    a, b = crand(M, M), crand(M, M)
    return bdg((a + dag(a)) / 2, (b - b.T) / 2, 0.0)

# ---------- general tests: random complex h, v and vacuum, M = 6 ----------
M = 6; ops = nambu_ops(M); c = ops[:M]; eps = 1e-5; mu = 0.37
nocc = np.rint(np.diag(sum(x.T @ x for x in c)))
h = crand(M, M); h = (h + dag(h)) / 2
v = 0.2 * crand(M, M, M, M)
v = v - v.transpose(1, 0, 2, 3); v = v - v.transpose(0, 1, 3, 2)
v = (v + v.transpose(2, 3, 0, 1).conj()) / 2
cc = np.array([[c[l] @ c[k] for l in range(M)] for k in range(M)])  # cc[k,l] = c_l c_k
H = sum(h[i, j] * c[i].T @ c[j] for i in range(M) for j in range(M))
H = H + 0.25 * sum(cc[i, j].T @ np.tensordot(v[i, j], cc, 2) for i in range(M) for j in range(M))
Hp = H - mu * np.diag(nocc)
w, vec = np.linalg.eigh(random_bdg(M))
R0 = vec[:, :M] @ dag(vec[:, :M])           # an idempotent R with particle-hole symmetry
X0 = np.linalg.eigh(R0)[1][:, :M]           # arbitrary orthonormal basis of its kernel
X1 = X0.copy(); X1[:, 0] = full_W(X0)[:, M]  # one column swapped with its partner
parities, states = [], []
for X in (X0, X1):
    W = full_W(X); U, V = X[:M], X[M:]
    assert np.allclose(dag(W) @ W, np.eye(2 * M), atol=1e-11)
    beta, phi = vacuum(ops, X); R = fock_R(ops, phi); states.append((beta, phi, R))
    rho, kap = R[:M, :M], R[:M, M:]
    assert np.allclose(rho, V.conj() @ V.T, atol=1e-10) and np.allclose(kap, V.conj() @ U.T, atol=1e-10)
    assert np.allclose(R @ R, R, atol=1e-10)
    assert np.allclose(rho - rho @ rho, kap @ dag(kap), atol=1e-10)
    assert np.allclose(rho @ kap, kap @ rho.conj(), atol=1e-10)
    p = abs(phi) ** 2; parity = p @ (-1) ** nocc; parities.append(parity)
    assert abs(parity - np.linalg.det(W)) < 1e-9
    assert abs(p @ nocc ** 2 - (p @ nocc) ** 2 - 2 * np.trace(rho - rho @ rho).real) < 1e-10
    assert abs(np.vdot(phi, H @ phi) - energy_parts(h, v, R).sum()) < 1e-9
    HB = bdg(*fields(h, v, R), mu); Q = dag(W) @ HB @ W
    ev = np.linalg.eigvalsh(HB)
    assert np.allclose(HB, dag(HB), atol=1e-10) and np.allclose(ev, -ev[::-1], atol=1e-10)
    om, H20, H11 = fock_blocks(beta, phi, Hp)
    assert np.allclose(H20, Q[:M, M:], atol=1e-9) and np.allclose(H11, Q[:M, :M], atol=1e-9)
    assert abs(np.linalg.norm(HB @ R - R @ HB) ** 2 - 2 * np.linalg.norm(H20) ** 2) < 1e-8
    assert np.linalg.norm(H20) > 0.5        # a generic vacuum is not stationary
    Z = 0.2 * crand(M, M); Z = Z - Z.T
    G = 0.5 * sum(Z[k, l] * dag(beta[k]) @ dag(beta[l]) for k in range(M) for l in range(M))
    sp_, sm_ = expm(eps * (G - dag(G))) @ phi, expm(-eps * (G - dag(G))) @ phi
    dOm = (np.vdot(sp_, Hp @ sp_) - np.vdot(sm_, Hp @ sm_)).real / (2 * eps)
    dR = (fock_R(ops, sp_) - fock_R(ops, sm_)) / (2 * eps)
    assert np.allclose(dag(W) @ dR @ W, np.block([[0 * Z, Z], [dag(Z), 0 * Z]]), atol=1e-6)
    assert abs(dOm - np.sum(Q[:M, M:] * Z.conj()).real) < 1e-6  # finite-difference accuracy
assert np.allclose(states[0][2], R0, atol=1e-10)
assert abs(abs(np.vdot(states[1][1], dag(states[0][0][0]) @ states[0][1])) - 1) < 1e-9
assert abs(parities[0] + parities[1]) < 1e-9
print(f"random test M=6: parities of vacuum and column-swapped vacuum = {parities[0]:+.0f} {parities[1]:+.0f}")
print(f"random test: dOmega/deps finite difference = {dOm:.6f}, Re sum H20 Z* = {np.sum(Q[:M, M:] * Z.conj()).real:.6f}")

def thermal(K):
    quad = 0.5 * sum(ops[a].T @ np.tensordot(K[a], ops, 1) for a in range(2 * M))
    s = expm(-quad / 2); s = s / np.linalg.norm(s)
    return fock_R(ops, s), np.trace(dag(s) @ Hp @ s).real
K0, K1 = 0.5 * random_bdg(M), 0.3 * random_bdg(M)
Rt, Ot = thermal(K0); (Ra, Oa), (Rb, Ob) = thermal(K0 + eps * K1), thermal(K0 - eps * K1)
assert np.allclose(Rt, np.linalg.inv(np.eye(2 * M) + expm(K0)), atol=1e-9)
assert abs(Ot - energy_parts(h, v, Rt).sum() + mu * np.trace(Rt[:M, :M]).real) < 1e-9
assert abs((Oa - Ob) - 0.5 * np.trace(bdg(*fields(h, v, Rt), mu) @ (Ra - Rb)).real) / (2 * eps) < 1e-6
assert np.linalg.norm(Rt @ Rt - Rt) > 0.1
print(f"random thermal state: |R^2-R| = {np.linalg.norm(Rt @ Rt - Rt):.4f}")

# ---------- worked example: orbital index = 2*site + spin ----------
L, t, Uh, N0 = 4, 1.0, -4.0, 2.0
M = 2 * L; ops = nambu_ops(M); c = ops[:M]
nocc = np.rint(np.diag(sum(x.T @ x for x in c)))
hs = -t * (np.eye(L, k=1) + np.eye(L, k=-1)); h = np.kron(hs, np.eye(2))
v = np.zeros((M, M, M, M))
for s in range(L):
    a, b = 2 * s, 2 * s + 1
    v[a, b, a, b] = v[b, a, b, a] = Uh; v[a, b, b, a] = v[b, a, a, b] = -Uh
H = sum(-t * (c[p].T @ c[p + 2] + c[p + 2].T @ c[p]) for p in range(M - 2))
H = H + Uh * sum(c[2 * s].T @ c[2 * s] @ c[2 * s + 1].T @ c[2 * s + 1] for s in range(L))

def scf(N, R):
    for it in range(4000):
        F, D = fields(h, v, R)
        count = lambda m: np.sum(np.linalg.eigh(bdg(F, D, m))[1][:M, :M] ** 2) - N
        m = brentq(count, -20, 20, xtol=1e-14)
        w, vec = np.linalg.eigh(bdg(F, D, m)); Rn = vec[:, :M] @ vec[:, :M].T
        if abs(Rn - R).max() < 1e-11:
            return Rn, m, w, vec[:, M:]
        R = 0.5 * (R + Rn)
    raise AssertionError("no self-consistency")
rho = np.kron(np.diag([0.15, 0.4, 0.25, 0.2]), np.eye(2))
kap = np.kron(0.3 * np.eye(L), np.array([[0., 1.], [-1., 0.]]))
R, mu, w, X = scf(N0, np.block([[rho, kap], [-kap, np.eye(M) - rho]]))
rho, kap, Eq = R[:M, :M], R[:M, M:], w[M:]
F, D = fields(h, v, R); HB = bdg(F, D, mu); parts = energy_parts(h, v, R); E = parts.sum()
assert np.linalg.norm(HB @ R - R @ HB) < 1e-9 and np.allclose(w, -w[::-1], atol=1e-10)
beta, phi = vacuum(ops, X)
om, H20, H11 = fock_blocks(beta, phi, H - mu * np.diag(nocc))
p = abs(phi) ** 2; Ef = np.vdot(phi, H @ phi).real; var = p @ nocc ** 2 - (p @ nocc) ** 2
assert abs(H20).max() < 1e-8 and np.allclose(H11, np.diag(Eq), atol=1e-8) and Eq.min() > 0
assert abs(p @ nocc - N0) < 1e-9 and abs(Ef - E) < 1e-9
assert abs(var - 2 * np.trace(rho - rho @ rho)) < 1e-9
trf = np.trace(F) - M * mu; Esum = 0.5 * (parts[0] + mu * N0 + 0.5 * (trf - Eq.sum()))
assert abs(Esum - Ef) < 1e-8
ns = np.diag(rho)[0::2] + np.diag(rho)[1::2]; ks = np.diag(kap, 1)[0::2]
fs = hs + np.diag(Uh * ns / 2) - mu * np.eye(L); ds = np.diag(Uh * ks)
small = np.linalg.eigvalsh(np.block([[fs, ds], [ds, -fs]]))
assert np.allclose(np.repeat(small[L:], 2), np.sort(np.diag(H11).real), atol=1e-8)
dN = 1e-3
slope = (energy_parts(h, v, scf(N0 + dN, R)[0]).sum() - energy_parts(h, v, scf(N0 - dN, R)[0]).sum()) / (2 * dN)
assert abs(slope - mu) < 1e-5               # central difference, error of order dN^2
occ = np.linalg.eigvalsh(rho)[::-1]

# direct minimization of <H> over exp(sum_{i<j} z_ij c+_i c+_j)|0> at <N> = N0, Fock space only
P = sps.vstack([sps.csr_matrix(c[i].T @ c[j].T) for i in range(M) for j in range(i + 1, M)]).tocsr()
Hs = sps.csr_matrix(H); npair = M * (M - 1) // 2; pen = 5.0
def thouless(x):
    z = x[:npair] + 1j * x[npair:]; term = np.zeros(2 ** M, complex); term[0] = 1; psi = term.copy()
    for k in range(1, L + 1):
        term = z @ (P @ term).reshape(npair, -1) / k; psi = psi + term
    psi = psi / np.linalg.norm(psi)
    return psi, np.vdot(psi, Hs @ psi).real, abs(psi) ** 2 @ nocc
def objective(x, lam):
    psi, e, n = thouless(x)
    chi = Hs @ psi - e * psi + (2 * pen * (n - N0) - lam) * (nocc - n) * psi
    g = (P @ psi).reshape(npair, -1) @ chi.conj()
    return e - lam * (n - N0) + pen * (n - N0) ** 2, np.concatenate([2 * g.real, -2 * g.imag])
found = []
for start in range(4):
    x, lam = 0.2 * rng.normal(size=2 * npair), -2.0
    for outer in range(12):
        x = minimize(objective, x, args=(lam,), jac=True, method='BFGS',
                     options=dict(gtol=1e-8, maxiter=400)).x
        psi, e, n = thouless(x); lam -= 2 * pen * (n - N0)
        if abs(n - N0) < 1e-8:
            break
    if abs(n - N0) < 1e-6:
        found.append((e - lam * (n - N0), lam, psi))
Ed, lamd, psid = min(found, key=lambda r: r[0])
assert abs(Ed - E) < 1e-7 and abs(lamd - mu) < 1e-5
assert np.allclose(np.linalg.eigvalsh(fock_R(ops, psid)[:M, :M])[::-1], occ, atol=1e-5)

# Hartree-Fock determinant as the kappa = 0 solution
o = np.array([0.2, 0.9, 0.4, 0.1]); o /= np.linalg.norm(o)
for it in range(20000):
    es, cs = np.linalg.eigh(hs + Uh * np.diag(o ** 2)); on = abs(cs[:, 0])
    done = abs(on - o).max() < 1e-13; o = on
    if done:
        break
rh = np.kron(np.outer(o, o), np.eye(2)); Rh = np.block([[rh, 0 * rh], [0 * rh, np.eye(M) - rh]])
muh = (es[0] + es[1]) / 2
bh, ph = vacuum(ops, np.linalg.eigh(bdg(*fields(h, v, Rh), muh))[1][:, M:])
omh, H20h, H11h = fock_blocks(bh, ph, H - muh * np.diag(nocc)); Eh = np.vdot(ph, H @ ph).real
assert abs(H20h).max() < 1e-8 and np.allclose(fock_R(ops, ph), Rh, atol=1e-8)
assert np.allclose(np.linalg.eigvalsh(H11h), np.sort(np.repeat(abs(es - muh), 2)), atol=1e-8)
assert E < Eh - 1e-3

sectors = np.arange(0, M + 1, 2); pn, E0 = [], []
for n in sectors:
    idx = np.where(nocc == n)[0]; ew, evc = np.linalg.eigh(H[np.ix_(idx, idx)])
    pn.append(p[idx].sum()); E0.append(ew[0])
    if n == N0:
        g = np.zeros(2 ** M); g[idx] = evc[:, 0]; Rx = fock_R(ops, g)
bound = np.dot(pn, E0)
assert abs(sum(pn) - 1) < 1e-10 and E >= bound and np.linalg.norm(Rx @ Rx - Rx) > 0.05

print(f"Hubbard open chain: L = {L} sites, t = {t:.1f} (energy unit), U = {Uh:.1f} t, <N> = {N0:.1f}")
print("bare levels (t):", fmt(np.linalg.eigvalsh(hs)))
print(f"mu = {mu:.6f} t, dE/dN (finite difference) = {slope:.6f} t")
print("site densities n_i:", fmt(ns))
print("bond rho_{i,i+1} per spin:", fmt(np.diag(rho, 2)[0::2]))
print("kappa_i = <c_dn c_up>:", fmt(ks))
print("Gamma_ii = U n_i/2 (t):", fmt(np.diag(F - h)[0::2]))
print("F_ii - mu (t):", fmt(np.diag(fs)))
print("Delta_i = U kappa_i (t):", fmt(np.diag(D, 1)[0::2]))
print("8x8 block, negative eigenvalues (t):", fmt(small[:L]))
print("8x8 block, positive eigenvalues (t):", fmt(small[L:]))
print("one-quasiparticle costs, Fock space (t):", fmt(np.diag(H11)[0::2]))
print("natural occupations v^2 (each twice):", fmt(occ[0::2]))
print(f"|R^2-R| = {np.linalg.norm(R @ R - R):.1e}, |[HB,R]| = {np.linalg.norm(HB @ R - R @ HB):.1e} t")
print(f"max |H20| in Fock space = {abs(H20).max():.1e} t")
print(f"Tr h rho = {parts[0]:.6f} t, Tr Gamma rho/2 = {parts[1]:.6f} t, pairing = {parts[2]:.6f} t")
print(f"E_HFB functional = {E:.6f} t, Fock expectation = {Ef:.6f} t")
print(f"sum E_k = {Eq.sum():.6f} t, Tr(F-mu) = {trf:.6f} t, mu N = {mu * N0:.6f} t")
print(f"E from eigenvalue sum = {Esum:.6f} t, Omega = {om:.6f} t")
print(f"direct minimization: E = {Ed:.6f} t, multiplier = {lamd:.6f} t")
print(f"number variance = {var:.6f}, 2 Tr(rho-rho^2) = {2 * np.trace(rho - rho @ rho):.6f}")
print("sector weights p_n, n = 0,2,4,6,8:", fmt(pn))
print("exact E0(n) (t), n = 0,2,4,6,8:", fmt(E0))
print(f"bound sum p_n E0(n) = {bound:.6f} t")
print(f"exact N=2 ground state: |R^2-R| = {np.linalg.norm(Rx @ Rx - Rx):.5f}")
print("HF site densities:", fmt(2 * o ** 2))
print("HF orbital energies (t):", fmt(es))
print(f"HF mid-gap mu = {muh:.5f} t; |eps-mu| (t):", fmt(abs(es - muh)))
print(f"E_HF = {Eh:.6f} t, E_HF - E_HFB = {Eh - E:.6f} t, E_HFB - E0(2) = {E - E0[1]:.6f} t")
print("all assertions hold")
```

Printed output:

```
random test M=6: parities of vacuum and column-swapped vacuum = +1 -1
random test: dOmega/deps finite difference = 0.611510, Re sum H20 Z* = 0.611510
random thermal state: |R^2-R| = 0.6091
Hubbard open chain: L = 4 sites, t = 1.0 (energy unit), U = -4.0 t, <N> = 2.0
bare levels (t): -1.61803 -0.61803 0.61803 1.61803
mu = -2.356266 t, dE/dN (finite difference) = -2.356266 t
site densities n_i: 0.23428 0.76572 0.76572 0.23428
bond rho_{i,i+1} per spin: 0.14859 0.21872 0.14859
kappa_i = <c_dn c_up>: 0.26191 0.38967 0.38967 0.26191
Gamma_ii = U n_i/2 (t): -0.46857 -1.53143 -1.53143 -0.46857
F_ii - mu (t): 1.88770 0.82484 0.82484 1.88770
Delta_i = U kappa_i (t): -1.04763 -1.55869 -1.55869 -1.04763
8x8 block, negative eigenvalues (t): -3.16193 -2.58056 -1.56901 -1.55648
8x8 block, positive eigenvalues (t): 1.55648 1.56901 2.58056 3.16193
one-quasiparticle costs, Fock space (t): 1.55648 1.56901 2.58056 3.16193
natural occupations v^2 (each twice): 0.68056 0.22792 0.05015 0.04138
|R^2-R| = 2.9e-15, |[HB,R]| = 1.2e-10 t
max |H20| in Fock space = 3.0e-11 t
Tr h rho = -2.063596 t, Tr Gamma rho/2 = -1.282419 t, pairing = -1.763512 t
E_HFB functional = -5.109527 t, Fock expectation = -5.109527 t
sum E_k = 17.735981 t, Tr(F-mu) = 10.850130 t, mu N = -4.712533 t
E from eigenvalue sum = -5.109527 t, Omega = -0.396994 t
direct minimization: E = -5.109527 t, multiplier = -2.356266 t
number variance = 1.922669, 2 Tr(rho-rho^2) = 1.922669
sector weights p_n, n = 0,2,4,6,8: 0.22457 0.56629 0.19402 0.01479 0.00032
exact E0(n) (t), n = 0,2,4,6,8: 0.00000 -5.41290 -9.95315 -13.41290 -16.00000
bound sum p_n E0(n) = -5.199963 t
exact N=2 ground state: |R^2-R| = 0.39499
HF site densities: 0.12196 1.72549 0.14352 0.00903
HF orbital energies (t): -4.00525 -1.01828 0.03806 0.98547
HF mid-gap mu = -2.51177 t; |eps-mu| (t): 1.49348 1.49348 2.54983 3.49723
E_HF = -4.997619 t, E_HF - E_HFB = 0.111908 t, E_HFB - E0(2) = 0.303372 t
all assertions hold
```
